# Hooke's atom: its exact ground state and the next polynomial solution: verification in Python

```python
"""Hooke's atom: two electrons in a harmonic trap, Hartree atomic units.

H = -(1/2)(lap1 + lap2) + (omega^2/2)(r1^2 + r2^2) + 1/r12,  k = omega^2.
Result under test: P(r12) exp(-omega (r1^2 + r2^2)/2) is an exact ground state
for omega = 1/2,  P = 1 + r/2,           E = 2, and
for omega = 1/10, P = 1 + r/2 + r^2/20,  E = 1/2.
l is the relative angular momentum, n the degree of P, epsilon the energy of
the relative motion, r the distance between the electrons.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
first = sp.symbols("x1 y1 z1", real=True)
second = sp.symbols("x2 y2 z2", real=True)
w = sp.symbols("omega", positive=True)


def polynomial_solutions(l, n):
    """Trap frequencies and coefficients from the terminating power series."""
    a = [sp.Integer(1), sp.Rational(1, 2 * (l + 1))]
    for j in range(n):
        a.append((a[j + 1] - (n - j) * w * a[j]) / ((j + 2) * (j + 2 * l + 3)))
    roots = sorted(sp.solve(sp.expand(a[n + 1]), w), key=float, reverse=True)
    return [(root, [sp.simplify(c.subs(w, root)) for c in a[:n + 1]])
            for root in roots]


def local_energies(omega, coeffs, l):
    """H Psi / Psi at random points, in six Cartesian coordinates."""
    r12 = sp.sqrt(sum((p - q)**2 for p, q in zip(first, second)))
    square = sum(q**2 for q in first + second)
    psi = sum(c * r12**j for j, c in enumerate(coeffs))
    psi = psi * sp.exp(-omega * square / 2) * (first[2] - second[2])**l
    kinetic = -sum(sp.diff(psi, q, 2) for q in first + second) / 2
    energy = kinetic / psi + omega**2 * square / 2 + 1 / r12
    function = sp.lambdify(first + second, energy, "numpy")
    points = np.random.default_rng(4).normal(size=(6, 20))
    return function(*points)


def grid_levels(omega, l=0, size=6000):
    """Two lowest relative energies from finite differences."""
    step = 14 / np.sqrt(omega) / (size + 1)
    r = step * np.arange(1, size + 1)
    potential = l * (l + 1) / r**2 + omega**2 * r**2 / 4 + 1 / r
    return eigh_tridiagonal(2 / step**2 + potential,
                            -np.ones(size - 1) / step**2, eigvals_only=True,
                            select="i", select_range=(0, 1))


def integrate(function, omega):
    return quad(function, 0, 16 / np.sqrt(omega), epsabs=1e-12,
                epsrel=1e-11, limit=300)[0]


# Separation of the kinetic and trap energies, on a function that mixes R and r
big = sp.symbols("X Y Z", real=True)
small = sp.symbols("x y z", real=True)
X, Y, Z = big
x, y, z = small
trial = X**3*x**2*y + Y**2*Z*z**3 + X*Y*x*y*z + X**2*x**2
to_electrons = {B: (p + q) / 2 for B, p, q in zip(big, first, second)}
to_electrons.update({s: p - q for s, p, q in zip(small, first, second)})
direct = sum(sp.diff(trial.subs(to_electrons), q, 2) for q in first + second) / 2
separated = (sum(sp.diff(trial, B, 2) for B in big) / 4
             + sum(sp.diff(trial, s, 2) for s in small))
assert sp.expand(direct - separated.subs(to_electrons)) == 0
trap_split = (sum(B**2 for B in big) + sum(s**2 for s in small) / 4)
trap_direct = sum(q**2 for q in first + second) / 2
assert sp.expand(trap_split.subs(to_electrons) - trap_direct) == 0

# Series solutions against the full Hamiltonian and against the radial grid
print("Hartree atomic units; k in hartree/bohr^2")
catalogue = {}
for l, n in [(0, 1), (0, 2), (1, 1), (0, 3)]:
    catalogue[l, n] = polynomial_solutions(l, n)
    for omega, coeffs in catalogue[l, n]:
        value = float(omega)
        energy = value * (n + l + 3)
        assert np.allclose(local_energies(omega, coeffs, l), energy,
                           rtol=0, atol=1e-8)
        zeros = np.roots([float(c) for c in reversed(coeffs)])
        nodes = sum(abs(q.imag) < 1e-9 and q.real > 0 for q in zeros)
        levels = grid_levels(value, l)
        # grid error is of order step^2, below 1e-5 hartree here
        assert abs(levels[nodes] - value * (n + l + 1.5)) < 1e-5
        print(f"l={l} n={n}: omega={value:.6f}, E={energy:.6f} hartree, "
              f"nodes={nodes}")
assert len(catalogue[0, 1]) == len(catalogue[0, 2]) == 1
assert len(catalogue[0, 3]) == 2

# The two stated results
omega1, coeffs1 = catalogue[0, 1][0]
omega2, coeffs2 = catalogue[0, 2][0]
assert omega1 == sp.Rational(1, 2) and coeffs1 == [1, sp.Rational(1, 2)]
assert omega2 == sp.Rational(1, 10)
assert coeffs2 == [1, sp.Rational(1, 2), sp.Rational(1, 20)]

# Lowest epsilon/omega falls with omega and meets each target at one omega
scan = [grid_levels(v)[0] / v for v in np.geomspace(0.03, 2, 12)]
assert np.all(np.diff(scan) < 0)
for target, omega in [(2.5, omega1), (3.5, omega2)]:
    found = brentq(lambda v: grid_levels(v)[0] / v - target, 0.05, 2, xtol=1e-8)
    assert abs(found - float(omega)) < 1e-4
    print(f"grid search, epsilon/omega={target}: omega={found:.5f}")

# Energy parts and separations of the two ground states
r = sp.symbols("r", positive=True)
shares, stretches = [], []
for n, omega, coeffs in [(1, omega1, coeffs1), (2, omega2, coeffs2)]:
    v = float(omega)
    energy = v * (n + 3)
    phi = sum(c * r**j for j, c in enumerate(coeffs)) * sp.exp(-omega * r**2 / 4)
    density = sp.lambdify(r, r**2 * phi**2, "numpy")
    slope = sp.lambdify(r, r**2 * sp.diff(phi, r)**2, "numpy")
    repulsion_density = sp.lambdify(r, r * phi**2, "numpy")
    norm = integrate(density, v)
    raw = {-1: integrate(repulsion_density, v),
           1: integrate(lambda q: q * density(q), v),
           2: integrate(lambda q: q**2 * density(q), v)}

    # Gaussian moments by recurrence must reproduce the quadratures
    moment = {1: 1 / v, 2: np.sqrt(np.pi / 2) * v**-1.5}
    for m in range(1, 7):
        moment[m + 2] = (m + 1) * moment[m] / v
    square = np.convolve([float(c) for c in coeffs], [float(c) for c in coeffs])
    for power, integral in [(0, norm)] + list(raw.items()):
        by_moments = sum(c * moment[j + 2 + power] for j, c in enumerate(square))
        assert np.isclose(by_moments, integral, rtol=1e-9)

    repulsion = raw[-1] / norm
    mean_r, mean_r2 = raw[1] / norm, raw[2] / norm
    trap = 0.75 * v + v**2 * mean_r2 / 4
    kinetic = 0.75 * v + integrate(slope, v) / norm
    assert abs(kinetic + trap + repulsion - energy) < 1e-9
    assert abs(2 * kinetic - 2 * trap + repulsion) < 1e-9

    # Positivity identity behind the ground-state proof, for one trial factor
    factor = sp.exp(-r / 3)
    u = r * phi * factor
    epsilon = omega * (n + sp.Rational(3, 2))
    left = sp.lambdify(r, sp.diff(u, r)**2
                       + (omega**2 * r**2 / 4 + 1 / r - epsilon) * u**2, "numpy")
    right = sp.lambdify(r, r**2 * phi**2 * sp.diff(factor, r)**2, "numpy")
    assert np.isclose(integrate(left, v), integrate(right, v), rtol=1e-7)

    free_r = (integrate(lambda q: q**3 * np.exp(-v * q**2 / 2), v)
              / integrate(lambda q: q**2 * np.exp(-v * q**2 / 2), v))
    assert np.isclose(free_r, np.sqrt(8 / (np.pi * v)), rtol=1e-9)
    shares.append(repulsion / energy)
    stretches.append(mean_r / free_r)

    print(f"--- omega={v:.2f}, k={v**2:.4f}, P coefficients: "
          + ", ".join(str(c) for c in coeffs))
    print(f"E = {energy:.6f} hartree = {energy * HARTREE_EV:.4f} eV")
    print(f"centre of mass {1.5*v:.4f}, relative {v*(n+1.5):.4f} hartree")
    for m in range(1, 2 * n + 5):
        print(f"I_{m} = {moment[m]:.5f} bohr^{m + 1}")
    print(f"integral of r^2 phi^2   = {norm:.5f} bohr^3")
    print(f"integral of r phi^2     = {raw[-1]:.5f} bohr^2")
    print(f"integral of r^3 phi^2   = {raw[1]:.5f} bohr^4")
    print(f"integral of r^4 phi^2   = {raw[2]:.5f} bohr^5")
    print(f"mean r12 = {mean_r:.5f} bohr, mean r12^2 = {mean_r2:.5f} bohr^2")
    print(f"kinetic T = {kinetic:.5f} hartree")
    print(f"trap V = {trap:.5f} hartree")
    print(f"repulsion W = {repulsion:.5f} hartree, W/E = {shares[-1]:.4f}")
    print(f"no repulsion: E = {3*v:.4f} hartree, mean r12 = {free_r:.5f} bohr")
    print(f"stretch of mean r12 by repulsion = {stretches[-1]:.4f}")

assert shares[1] > shares[0] and stretches[1] > stretches[0]
print("OK")
```

Output:

```
Hartree atomic units; k in hartree/bohr^2
l=0 n=1: omega=0.500000, E=2.000000 hartree, nodes=0
l=0 n=2: omega=0.100000, E=0.500000 hartree, nodes=0
l=1 n=1: omega=0.250000, E=1.250000 hartree, nodes=0
l=0 n=3: omega=0.380129, E=2.280776 hartree, nodes=1
l=0 n=3: omega=0.036537, E=0.219224 hartree, nodes=0
grid search, epsilon/omega=2.5: omega=0.50000
grid search, epsilon/omega=3.5: omega=0.10000
--- omega=0.50, k=0.2500, P coefficients: 1, 1/2
E = 2.000000 hartree = 54.4228 eV
centre of mass 0.7500, relative 1.2500 hartree
I_1 = 2.00000 bohr^2
I_2 = 3.54491 bohr^3
I_3 = 8.00000 bohr^4
I_4 = 21.26945 bohr^5
I_5 = 64.00000 bohr^6
I_6 = 212.69446 bohr^7
integral of r^2 phi^2   = 16.86227 bohr^3
integral of r phi^2     = 7.54491 bohr^2
integral of r^3 phi^2   = 45.26945 bohr^4
integral of r^4 phi^2   = 138.44306 bohr^5
mean r12 = 2.68466 bohr, mean r12^2 = 8.21023 bohr^2
kinetic T = 0.66442 hartree
trap V = 0.88814 hartree
repulsion W = 0.44744 hartree, W/E = 0.2237
no repulsion: E = 1.5000 hartree, mean r12 = 2.25676 bohr
stretch of mean r12 by repulsion = 1.1896
--- omega=0.10, k=0.0100, P coefficients: 1, 1/2, 1/20
E = 0.500000 hartree = 13.6057 eV
centre of mass 0.1500, relative 0.3500 hartree
I_1 = 10.00000 bohr^2
I_2 = 39.63327 bohr^3
I_3 = 200.00000 bohr^4
I_4 = 1188.99819 bohr^5
I_5 = 8000.00000 bohr^6
I_6 = 59449.90946 bohr^7
I_7 = 480000.00000 bohr^8
I_8 = 4161493.66249 bohr^9
integral of r^2 phi^2   = 1204.40741 bohr^3
integral of r phi^2     = 199.08318 bohr^2
integral of r^3 phi^2   = 8361.49366 bohr^4
integral of r^4 phi^2   = 64400.20066 bohr^5
mean r12 = 6.94241 bohr, mean r12^2 = 53.47045 bohr^2
kinetic T = 0.12603 hartree
trap V = 0.20868 hartree
repulsion W = 0.16530 hartree, W/E = 0.3306
no repulsion: E = 0.3000 hartree, mean r12 = 5.04627 bohr
stretch of mean r12 by repulsion = 1.3758
OK
```
